# Why the electron density of a $p_{1/2}$ state is spherical: a numerical check

```python
"""Spinor harmonics: the p1/2 density is spherical; W depends only on j, |m|.
Tests: (1) operator identities by symbolic differentiation, (2) Clebsch-Gordan
definition against explicit formulas, (3) W equal for +-kappa and +-m,
(4) spin density, s-p mixing, (5) hydrogenic radial integrals by quadrature,
(6) spin-orbit plus axial field: 6x6 Cartesian diagonalization vs closed form."""
import numpy as np
import sympy as sp
import mpmath as mp
from math import factorial, pi, sqrt
from scipy.special import lpmv
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.constants import physical_constants as pc, fine_structure as alpha
from sympy.physics.quantum.cg import CG

EV = pc['Hartree energy in eV'][0]
ANG = pc['Bohr radius'][0] * 1e10

# (1) symbolic operator identities; sigma.r is used since r commutes with L
x, y, z = sp.symbols('x y z', real=True)
X = (x, y, z)
sig_s = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
def Lop(k, p):
    a, b = X[(k + 1) % 3], X[(k + 2) % 3]
    return -sp.I * (a * p.diff(b) - b * p.diff(a))
def sL(p):
    return sig_s[0] * Lop(0, p) + sig_s[1] * Lop(1, p) + sig_s[2] * Lop(2, p)
def Jop(k, p):
    return Lop(k, p) + sig_s[k] * p / 2
zero = sp.zeros(2, 1)
sr = x * sig_s[0] + y * sig_s[1] + z * sig_s[2]
psi = sp.Matrix([sp.Function('f')(*X), sp.Function('g')(*X)])
assert (sr * sr).expand() == (x**2 + y**2 + z**2) * sp.eye(2)
assert (sr * sL(psi) + sL(sr * psi) + 2 * sr * psi).expand() == zero
for k in range(3):
    assert (Jop(k, sr * psi) - sr * Jop(k, psi)).expand() == zero
p12 = sp.Matrix([-z, -(x + sp.I * y)])      # r*sqrt(4 pi)*Omega_{1,1/2}
assert (sL(p12) + 2 * p12).expand() == zero  # kappa = +1
assert (Jop(2, p12) - p12 / 2).expand() == zero

# (2) spherical and spinor harmonics; tm = 2m
def Y(l, m, th, ph):
    if abs(m) > l:
        return np.zeros_like(th, dtype=complex)
    if m < 0:
        return (-1)**(-m) * np.conj(Y(l, -m, th, ph))
    c = sqrt((2*l + 1) / (4*pi) * factorial(l - m) / factorial(l + m))
    return c * lpmv(m, l, np.cos(th)) * np.exp(1j * m * ph)
for l in range(5):
    for m in range(-l, l + 1):
        ref = complex(mp.spherharm(l, m, 0.7, 1.9))
        assert abs(Y(l, m, np.array(0.7), np.array(1.9)) - ref) < 1e-12
def l_of(kap):
    return kap if kap > 0 else -kap - 1
def om_def(kap, tm, th, ph):
    l, j, h = l_of(kap), sp.Rational(2*abs(kap) - 1, 2), sp.Rational(1, 2)
    out = []
    for s in (1, -1):
        ml = (tm - s) // 2
        c = float(CG(l, ml, h, s*h, j, tm*h).doit()) if abs(ml) <= l else 0.0
        out.append(c * Y(l, ml, th, ph))
    return np.array(out)
def om_formula(kap, tm, th, ph):
    l, m = l_of(kap), tm / 2
    ap, am = sqrt((l+m+0.5) / (2*l+1)), sqrt((l-m+0.5) / (2*l+1))
    up, dn = (ap, am) if kap < 0 else (-am, ap)
    return np.array([up * Y(l, (tm-1)//2, th, ph), dn * Y(l, (tm+1)//2, th, ph)])
def dens(o):
    return (abs(o)**2).sum(axis=0)

ct, wt = np.polynomial.legendre.leggauss(16)
TH, PH = np.meshgrid(np.arccos(ct), 2*pi*np.arange(16)/16, indexing='ij')
WQ = np.outer(wt, np.full(16, 2*pi/16))
nv = np.array([np.sin(TH)*np.cos(PH), np.sin(TH)*np.sin(PH), np.cos(TH)])
sig = np.array([np.array(s.tolist(), dtype=complex) for s in sig_s])
sn = np.einsum('kab,kij->abij', sig, nv)
P2 = 1.5 * np.cos(TH)**2 - 0.5
beta_of = lambda W: 5 * (WQ * W * P2).sum()
close = lambda a, b: np.max(np.abs(a - b)) < 1e-11

# (3) the theorem for |kappa| = 1..4
OM = {(s*k, tm): om_def(s*k, tm, TH, PH) for k in range(1, 5) for s in (1, -1)
      for tm in range(-(2*k - 1), 2*k, 2)}
for (kap, tm), o in OM.items():
    k = abs(kap); j, m = k - 0.5, abs(tm) / 2
    assert close(o, om_formula(kap, tm, TH, PH))
    assert abs((WQ * dens(o)).sum() - 1) < 1e-11
    assert close(np.einsum('abij,bij->aij', sn, o), -OM[(-kap, tm)])
    assert close(dens(o), dens(OM[(-kap, tm)]))
    assert close(dens(o), dens(OM[(kap, -tm)]))
    Wf = ((j+m) * abs(Y(k-1, (abs(tm)-1)//2, TH, PH))**2
          + (j-m) * abs(Y(k-1, (abs(tm)+1)//2, TH, PH))**2) / (2*j)
    assert close(dens(o), Wf)
for kap in (1, -1, 2, -2, 3, -3, 4, -4):
    tot = sum(dens(o) for (kk, _), o in OM.items() if kk == kap)
    assert close(tot, 2 * abs(kap) / (4*pi))
for kap in (2, -2):
    assert close(dens(OM[(kap, 1)]), (1 + P2) / (4*pi))
    assert close(dens(OM[(kap, 3)]), (1 - P2) / (4*pi))

# (4) arbitrary p1/2 superposition, spin density, kappa mixing
chi = np.array([0.6, 0.8 * np.exp(0.9j)])
mix = chi[0] * OM[(1, 1)] + chi[1] * OM[(1, -1)]
assert close(dens(mix), 1 / (4*pi))
svec = np.einsum('a,kab,b->k', chi.conj(), sig, chi).real
spin = np.einsum('aij,kab,bij->kij', mix.conj(), sig, mix).real
ns = np.einsum('k,kij->ij', svec, nv)
assert close(spin, (2 * nv * ns - svec[:, None, None]) / (4*pi))
w_up, w_dn = [(WQ * abs(c)**2).sum() for c in OM[(1, 1)]]
assert abs(w_up - 1/3) < 1e-12 and abs(w_up - w_dn + 1/3) < 1e-12
a, b = 0.6, 0.8 * np.exp(0.4j)
assert close(dens(a * OM[(-1, 1)] + b * OM[(1, 1)]),
             (1 - 2 * (a * b).real * np.cos(TH)) / (4*pi))
# definite |m| is needed for j = 3/2: mixing m = 3/2 and -1/2 gives phi dependence
W32 = dens(OM[(-2, 3)] + OM[(-2, -1)]) / 2
assert np.ptp(W32[8]) > 1e-2 and close(W32, dens(OM[(2, 3)] + OM[(2, -1)]) / 2)

# (5) hydrogenic 2p radial function
r_, Z_ = sp.symbols('r Z', positive=True)
u = r_**2 * sp.exp(-Z_ * r_ / 2)
assert sp.simplify(-u.diff(r_, 2)/2 + (1/r_**2 - Z_/r_ + Z_**2/8) * u) == 0
Z = 72.0
R = lambda r: Z**1.5 * Z * r * np.exp(-Z * r / 2) / (2 * sqrt(6))
mom = lambda p: quad(lambda r: R(r)**2 * r**(2 + p), 0, 80 / Z,
                     epsabs=0, epsrel=1e-11, limit=200)[0]
r2, rm3 = mom(2), mom(-3)
assert abs(mom(0) - 1) < 1e-9
assert abs(r2 * Z**2 / 30 - 1) < 1e-9 and abs(rm3 * 24 / Z**3 - 1) < 1e-9
r0 = 4 / Z
opt = minimize_scalar(lambda r: -(r * R(r))**2, bounds=(1/Z, 10/Z),
                      method='bounded', options={'xatol': 1e-12})
assert abs(opt.x / r0 - 1) < 1e-6   # flat maximum: error ~ sqrt(eps)
zeta = 0.5 * alpha**2 * Z * rm3
assert abs(zeta / (alpha**2 * Z**4 / 48) - 1) < 1e-9

# (6) 6x6 problem in the basis (px, py, pz) x spin
Lm = [np.array([[-1j * float(sp.LeviCivita(k, i, j)) for j in range(3)]
                for i in range(3)]) for k in range(3)]
LS = 0.5 * sum(np.kron(Lm[k], sig[k]) for k in range(3))
def lowest(D):
    e, v = np.linalg.eigh(zeta * LS + D * np.kron(Lm[2] @ Lm[2], np.eye(2)))
    c = v[:, 0].reshape(3, 2)
    return e, dens(sqrt(3 / (4*pi)) * np.einsum('is,iab->sab', c, nv))
e0, W0 = lowest(0.0)
assert close(W0, 1 / (4*pi))
assert np.allclose(e0, zeta * np.array([-1, -1, .5, .5, .5, .5]), rtol=1e-12)

print(f"1 hartree = {EV:.6f} eV; 1 bohr = {ANG:.6f} angstrom")
print(f"alpha = {alpha:.8e}; 1/(4 pi) = {1/(4*pi):.6f} per sr")
print(f"p1/2 m=1/2: up weight {w_up:.4f}, down {w_dn:.4f}, <sigma_z> {w_up-w_dn:.4f}")
print(f"chosen Z = {Z:.0f}; Z*alpha = {Z*alpha:.4f}")
print(f"r0 = {r0:.6f} bohr = {r0*ANG:.6f} angstrom")
print(f"R(r0)^2 = {R(r0)**2:.2f} bohr^-3 = {R(r0)**2/ANG**3:.1f} angstrom^-3")
print(f"<r^2> = {r2:.5e} bohr^2 = {r2*ANG**2:.5e} angstrom^2")
print(f"<r^-3> = {rm3:.1f} bohr^-3")
print(f"zeta = {zeta:.4f} hartree = {zeta*EV:.2f} eV")
print(f"splitting = {e0[2]-e0[0]:.4f} hartree = {(e0[2]-e0[0])*EV:.1f} eV")
tp, pp = np.array([0.0, pi/2]), np.zeros(2)
states = [("p_z", lambda t, p: abs(Y(1, 0, t, p))**2, 2),
          ("p1/2 |m|=1/2", lambda t, p: dens(om_def(1, 1, t, p)), 0),
          ("p3/2 |m|=1/2", lambda t, p: dens(om_def(-2, 1, t, p)), 1),
          ("p3/2 |m|=3/2", lambda t, p: dens(om_def(-2, 3, t, p)), -1)]
for name, Wf, beta in states:
    Q = r2 * (WQ * Wf(TH, PH) * (3 * np.cos(TH)**2 - 1)).sum()
    assert abs(Q - 0.4 * beta * r2) < 1e-12
    Wa = np.round(Wf(tp, pp), 13); rho = R(r0)**2 * Wa
    Q = round(Q, 13) + 0.0
    print(f"{name}: beta = {beta}; W(z), W(xy) = {Wa[0]:.6f}, {Wa[1]:.6f} per sr")
    print(f"  rho(z), rho(xy) = {rho[0]:.1f}, {rho[1]:.1f} bohr^-3")
    print(f"  rho(z), rho(xy) = {rho[0]/ANG**3:.1f}, {rho[1]/ANG**3:.1f} angstrom^-3")
    print(f"  Q = {Q:.4e} bohr^2 = {Q*ANG**2:.4e} angstrom^2")
for D in (1 / EV, zeta, 100 * zeta):
    d = D - zeta / 2
    w = 0.5 * (1 + d / sqrt(d**2 + 2 * zeta**2))
    e, W = lowest(D)
    assert close(W, (1 + (3*w - 1) * P2) / (4*pi))
    print(f"D = {D:.5g} hartree = {D*EV:.6g} eV, D/zeta = {D/zeta:.5g}")
    print(f"  p_z weight w = {w:.6f}, beta = {beta_of(W):.6f}")
D = 1 / EV
lin = 8 * D / (9 * zeta)
assert abs(beta_of(lowest(D)[1]) / lin - 1) < D / zeta  # next order ~ D/(3 zeta)
print(f"first order 8D/(9 zeta) at D = 1 eV: {lin:.6f}")
print("ALL CHECKS PASSED")
```

Output:

```
1 hartree = 27.211386 eV; 1 bohr = 0.529177 angstrom
alpha = 7.29735256e-03; 1/(4 pi) = 0.079577 per sr
p1/2 m=1/2: up weight 0.3333, down 0.6667, <sigma_z> -0.3333
chosen Z = 72; Z*alpha = 0.5254
r0 = 0.055556 bohr = 0.029399 angstrom
R(r0)^2 = 4557.52 bohr^-3 = 30755.6 angstrom^-3
<r^2> = 5.78704e-03 bohr^2 = 1.62054e-03 angstrom^2
<r^-3> = 15552.0 bohr^-3
zeta = 29.8139 hartree = 811.28 eV
splitting = 44.7209 hartree = 1216.9 eV
p_z: beta = 2; W(z), W(xy) = 0.238732, 0.000000 per sr
  rho(z), rho(xy) = 1088.0, 0.0 bohr^-3
  rho(z), rho(xy) = 7342.4, 0.0 angstrom^-3
  Q = 4.6296e-03 bohr^2 = 1.2964e-03 angstrom^2
p1/2 |m|=1/2: beta = 0; W(z), W(xy) = 0.079577, 0.079577 per sr
  rho(z), rho(xy) = 362.7, 362.7 bohr^-3
  rho(z), rho(xy) = 2447.5, 2447.5 angstrom^-3
  Q = 0.0000e+00 bohr^2 = 0.0000e+00 angstrom^2
p3/2 |m|=1/2: beta = 1; W(z), W(xy) = 0.159155, 0.039789 per sr
  rho(z), rho(xy) = 725.4, 181.3 bohr^-3
  rho(z), rho(xy) = 4894.9, 1223.7 angstrom^-3
  Q = 2.3148e-03 bohr^2 = 6.4821e-04 angstrom^2
p3/2 |m|=3/2: beta = -1; W(z), W(xy) = 0.000000, 0.119366 per sr
  rho(z), rho(xy) = 0.0, 544.0 bohr^-3
  rho(z), rho(xy) = 0.0, 3671.2 angstrom^-3
  Q = -2.3148e-03 bohr^2 = -6.4821e-04 angstrom^2
D = 0.036749 hartree = 1 eV, D/zeta = 0.0012326
  p_z weight w = 0.333699, beta = 0.001096
D = 29.814 hartree = 811.279 eV, D/zeta = 1
  p_z weight w = 0.666667, beta = 1.000000
D = 2981.4 hartree = 81127.9 eV, D/zeta = 100
  p_z weight w = 0.999950, beta = 1.999849
first order 8D/(9 zeta) at D = 1 eV: 0.001096
ALL CHECKS PASSED
```
